# Direct-Flight Transmission of a Long Trench by Hottel's Crossed Strings: test program

```python
# RESULT UNDER TEST: direct-flight transmission of an infinitely long trench,
#   F = sqrt(1 + (L/w)^2) - L/w,
# for molecules entering uniformly over the mouth with the cosine law.
# w: width, L: depth, a = L/w: aspect ratio, s: sticking probability per wall hit.
# theta: angle from the mouth normal; phi: the same angle projected on the
# cross-section. F counts only molecules that reach the floor without a wall hit.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, dblquad
from scipy.optimize import brentq

rng = np.random.default_rng(12345)


def direct_transmission(aspect):
    # algebraically equal to sqrt(1+a^2)-a, without cancellation at large a
    return 1.0 / (aspect + np.sqrt(1.0 + aspect**2))


# ---------- three-dimensional rays with the cosine law ----------
# sin^2(theta) is uniform on (0,1); the azimuth covers one quadrant by symmetry.
n_grid = 2000
sin2 = (np.arange(n_grid) + 0.5) / n_grid
azimuth = (np.arange(n_grid) + 0.5) / n_grid * np.pi / 2
tan_theta = np.sqrt(sin2 / (1 - sin2))
cos_theta = np.sqrt(1 - sin2)
shift_across = tan_theta[:, None] * np.cos(azimuth)[None, :]
shift_along = tan_theta[:, None] * np.sin(azimuth)[None, :]


def ray_hits(aspect):
    # share of mouth positions from which each ray direction reaches the floor
    return np.clip(1 - aspect * shift_across, 0, None)


# Projected cosine law: the share of flux with |phi| < phi0 is sin(phi0).
for phi0 in (0.2, 0.7, 1.2):
    share = np.mean(shift_across < np.tan(phi0))
    assert abs(share - np.sin(phi0)) < 1e-3  # counting error of the grid

# Main result against the three-dimensional ray average.
for aspect in (0.5, 2.0, 10.0):
    assert abs(ray_hits(aspect).mean() - direct_transmission(aspect)) < 5e-5


# ---------- triangle rule and reciprocity ----------
def exchange(start, corner, apex):
    # flux from side start-corner that lands on side corner-apex
    start, corner, apex = map(np.array, (start, corner, apex))
    length = np.linalg.norm(corner - start)
    tangent = (corner - start) / length

    def fraction(position):
        to_apex = apex - (start + position * tangent)
        return 0.5 * (1 - to_apex @ tangent / np.linalg.norm(to_apex))

    return quad(fraction, 0, length)[0]


triangles = [((0.0, 0.0), (3.0, 0.0), (0.8, 2.1)),
             ((1.0, 0.0), (0.0, 0.0), (0.0, 10.0))]
for p, q, r in triangles:
    side_pq, side_qr, side_pr = (np.linalg.norm(np.subtract(i, j))
                                 for i, j in ((p, q), (q, r), (p, r)))
    forward, backward = exchange(p, q, r), exchange(r, q, p)
    assert abs(forward - backward) < 1e-7
    assert abs(forward - (side_pq + side_qr - side_pr) / 2) < 1e-7

# ---------- direct integration over the mouth ----------
aspect_list = (0.5, 1.0, 2.0, 5.0, 10.0, 20.0, 50.0)
for aspect in aspect_list:
    average = quad(lambda x: 0.5 * (x / np.hypot(x, aspect)
                                    + (1 - x) / np.hypot(1 - x, aspect)), 0, 1)[0]
    assert abs(average - direct_transmission(aspect)) < 1e-9

# ---------- limits and inverse ----------
e = sp.symbols("e", positive=True)
shallow = sp.series(sp.sqrt(1 + e**2) - e, e, 0, 3).removeO()
assert sp.expand(shallow - (1 - e + e**2 / 2)) == 0
deep = sp.series((sp.sqrt(1 + e**2) - 1) / e, e, 0, 4).removeO()  # e = w/L
assert sp.expand(deep - (e / 2 - e**3 / 8)) == 0
target = 0.01
aspect_target = (1 - target**2) / (2 * target)
root = brentq(lambda a: direct_transmission(a) - target, 0.1, 1000)
assert abs(root / aspect_target - 1) < 1e-8

# ---------- worked example: TiCl4 in a trench during TiN deposition ----------
width, depth, trench_length = 50.0, 500.0, 5000.0  # nm
film, diameter = 10.0, 0.6                         # nm
pressure_torr, temperature = 1.0, 673.0            # Torr, K
mass_u = 47.867 + 4 * 35.45                        # TiCl4, atomic mass units
aspect = depth / width
F = direct_transmission(aspect)

pressure = pressure_torr * const.torr
mass = mass_u * const.atomic_mass
kT = const.k * temperature
density = pressure / kT
impingement = pressure / np.sqrt(2 * np.pi * mass * kT)  # per m^2 per s
one_sided = quad(lambda v: v * np.exp(-v * v / 2) / np.sqrt(2 * np.pi),
                 0, np.inf)[0]
assert abs(density * np.sqrt(kT / mass) * one_sided / impingement - 1) < 1e-7

# Hard-sphere mean free path; sqrt(2) is mean relative speed over mean speed.
v1, v2 = rng.normal(size=(2, 400000, 3))
speed_ratio = (np.linalg.norm(v1 - v2, axis=1).mean()
               / np.linalg.norm(v1, axis=1).mean())
assert abs(speed_ratio - np.sqrt(2)) < 0.01
free_path = 1e9 / (np.sqrt(2) * np.pi * (diameter * 1e-9)**2 * density)  # nm
assert free_path / width > 10  # free molecular flow in the trench


# ---------- wall re-emission: integral equation ----------
def total_transmission(sticking, nodes=200):
    x, weight = np.polynomial.legendre.leggauss(nodes)
    z, weight = 0.5 * aspect * (x + 1), 0.5 * aspect * weight  # in units of w
    kernel = 0.5 / ((z[:, None] - z[None, :])**2 + 1)**1.5
    to_floor = 0.5 * (1 - (aspect - z) / np.hypot(aspect - z, 1))
    reach = np.linalg.solve(np.eye(nodes) - (1 - sticking) * kernel * weight,
                            to_floor)
    first_hits = 1 - z / np.hypot(z, 1)
    return F + (1 - sticking) * np.sum(weight * first_hits * reach)


# ---------- wall re-emission: simulated molecules ----------
def simulate(sticking, count=400000):
    def cosine_direction(n):
        r = rng.random(n)
        return np.sqrt(1 - r), np.sqrt(r) * np.cos(2 * np.pi * rng.random(n))

    normal, tangential = cosine_direction(count)
    z = rng.random(count) * normal / np.abs(tangential)  # depth of first wall hit
    direct = np.count_nonzero(z >= aspect)
    arrived = direct
    z = z[z < aspect]
    while z.size:
        z = z[rng.random(z.size) >= sticking]
        normal, tangential = cosine_direction(z.size)
        z = z + tangential / normal
        arrived += np.count_nonzero(z >= aspect)
        z = z[(z > 0) & (z < aspect)]
    return direct / count, arrived / count


sticking_values = (0.0, 0.01, 0.1)
totals, simulated = [], []
for s in sticking_values:
    total = total_transmission(s)
    direct_mc, total_mc = simulate(s)
    # tolerances: five standard deviations of the counting noise
    assert abs(direct_mc - F) < 5 * np.sqrt(F * (1 - F) / 400000)
    assert abs(total_mc - total) < 5 * np.sqrt(total * (1 - total) / 400000)
    totals.append(total)
    simulated.append(total_mc)

# ---------- other neglected effects ----------
hits = ray_hits(aspect)
end_factor = np.clip(1 - depth / trench_length * shift_along, 0, None)
F_finite = (hits * end_factor).mean()
F_finite_area = dblquad(
    lambda y, x: 4 * (width - x) * (trench_length - y) * depth**2
    / (np.pi * (x * x + y * y + depth**2)**2) / (width * trench_length),
    0, width, 0, trench_length)[0]
assert abs(F_finite - F_finite_area) < 5e-5

mean_path = (hits * (depth / cos_theta)[:, None]).mean() / hits.mean()  # nm
collision_chance = mean_path / free_path
F_film = direct_transmission(depth / (width - 2 * film))
F_size = direct_transmission(depth / (width - diameter))
# Entry flux proportional to cos^2(theta), normalized: the formula must fail.
F_forward = (hits * 1.5 * cos_theta[:, None]).mean()
assert F_forward / F > 1.2

# ---------- output ----------
print("Direct transmission F for aspect ratio L/w:")
for a in aspect_list:
    print(f"  L/w = {a:4.1f}: F = {direct_transmission(a):.5f}")
print(f"L/w at which F = {target}: {aspect_target:.3f}")
print("Example inputs (TiCl4 vapour, TiN film):")
print(f"  width w = {width:.0f} nm, depth L = {depth:.0f} nm")
print(f"  trench length = {trench_length:.0f} nm")
print(f"  pressure = {pressure_torr:.1f} Torr, T = {temperature:.0f} K")
print(f"  molecular mass = {mass_u:.2f} u, diameter = {diameter} nm")
print(f"  final film thickness = {film:.0f} nm")
print("Strings:")
print(f"  diagonal d = {np.hypot(width, depth):.4f} nm")
print(f"  d - L = {np.hypot(width, depth) - depth:.4f} nm")
print(f"  direct transmission F = {F:.5f}")
print(f"  same from 3D ray average = {hits.mean():.5f}")
print(f"  deep-trench estimate w/(2L) = {width / (2 * depth):.5f}")
print(f"  share first hitting a wall = {1 - F:.5f}")
print("Arrival rates:")
print(f"  at mouth = {impingement * 1e-18:.3e} per nm2 per s")
print(f"  direct at floor = {F * impingement * 1e-18:.3e} per nm2 per s")
print("Total transmission with wall re-emission:")
for s, total, total_mc in zip(sticking_values, totals, simulated):
    print(f"  s = {s:.2f}: {total:.4f} (simulated {total_mc:.4f}),"
          f" total/F = {total / F:.2f}")
print("Other neglected effects:")
print(f"  F after film growth = {F_film:.5f}"
      f" ({100 * (F_film / F - 1):+.1f} %)")
print(f"  F at finite length = {F_finite_area:.5f}"
      f" ({100 * (F_finite_area / F - 1):+.1f} %)")
print(f"  F with width less one diameter = {F_size:.5f}"
      f" ({100 * (F_size / F - 1):+.1f} %)")
print(f"  F for cos^2 entry flux = {F_forward:.5f}"
      f" ({100 * (F_forward / F - 1):+.1f} %)")
print(f"  mean free path = {free_path / 1000:.1f} um")
print(f"  Knudsen number (free path / w) = {free_path / width:.0f}")
print(f"  mean direct path = {mean_path:.0f} nm")
print(f"  mean direct path / free path = {100 * collision_chance:.2f} %")
print("success")
```

Running it gives:

```
Direct transmission F for aspect ratio L/w:
  L/w =  0.5: F = 0.61803
  L/w =  1.0: F = 0.41421
  L/w =  2.0: F = 0.23607
  L/w =  5.0: F = 0.09902
  L/w = 10.0: F = 0.04988
  L/w = 20.0: F = 0.02498
  L/w = 50.0: F = 0.01000
L/w at which F = 0.01: 49.995
Example inputs (TiCl4 vapour, TiN film):
  width w = 50 nm, depth L = 500 nm
  trench length = 5000 nm
  pressure = 1.0 Torr, T = 673 K
  molecular mass = 189.67 u, diameter = 0.6 nm
  final film thickness = 10 nm
Strings:
  diagonal d = 502.4938 nm
  d - L = 2.4938 nm
  direct transmission F = 0.04988
  same from 3D ray average = 0.04987
  deep-trench estimate w/(2L) = 0.05000
  share first hitting a wall = 0.95012
Arrival rates:
  at mouth = 9.832e+05 per nm2 per s
  direct at floor = 4.904e+04 per nm2 per s
Total transmission with wall re-emission:
  s = 0.00: 0.2406 (simulated 0.2411), total/F = 4.82
  s = 0.01: 0.2069 (simulated 0.2069), total/F = 4.15
  s = 0.10: 0.0991 (simulated 0.0978), total/F = 1.99
Other neglected effects:
  F after film growth = 0.02997 (-39.9 %)
  F at finite length = 0.04671 (-6.4 %)
  F with width less one diameter = 0.04928 (-1.2 %)
  F for cos^2 entry flux = 0.06344 (+27.2 %)
  mean free path = 43.6 um
  Knudsen number (free path / w) = 871
  mean direct path = 637 nm
  mean direct path / free path = 1.46 %
success
```
